# Hirshfeld's Stockholder Partition as a Minimum of Information Distance: test program

```python
"""
Result under test: for fixed atomic references ref_A, the minimum of
    S = sum_A integral rho_A ln(rho_A/ref_A)
subject to sum_A rho_A = rho at every point is
    rho_A = rho * ref_A / sum_B ref_B   (stockholder partition).
rho: molecular electron density; ref_A: free-atom density;
rho_A: density assigned to atom A. Example: WF6, density of all electrons outside
the 60-electron W core potential. Algebra in atomic units.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh, block_diag
from scipy.optimize import minimize
from scipy.special import rel_entr, softmax
from pyscf import gto, scf, dft, lib

lib.num_threads(1)
BOHR = physical_constants["Bohr radius"][0] * 1e10
BASIS = "def2-svp"


def spherical_atom(symbol, occupations):
    """Spin-restricted PBE density matrix with spherical occupations."""
    ecp = {"W": BASIS} if symbol == "W" else {}
    atom = gto.M(atom=[(symbol, (0, 0, 0))], basis=BASIS, ecp=ecp,
                 spin=None, verbose=0)
    overlap = atom.intor("int1e_ovlp")
    hcore = scf.hf.get_hcore(atom)
    eri = atom.intor("int2e", aosym="s8")
    grid = dft.gen_grid.Grids(atom)
    grid.atom_grid = (75, 50)
    grid.prune = None
    grid.build()
    numint = dft.numint.NumInt()
    rows = {}
    offsets = atom.ao_loc_nr()
    for shell in range(atom.nbas):
        l = atom.bas_angular(shell)
        indices = np.arange(offsets[shell], offsets[shell + 1])
        rows.setdefault(l, []).extend(indices.reshape(-1, 2*l + 1))
    density = np.zeros_like(overlap)
    for iteration in range(250):
        fock = hcore.copy()
        if iteration:
            coulomb = scf.hf.dot_eri_dm(eri, density, hermi=1,
                                        with_k=False)[0]
            vxc = numint.nr_rks(atom, grid, "pbe", density)[2]
            fock = fock + coulomb + np.asarray(vxc)
        updated = np.zeros_like(density)
        for l, shells in occupations.items():
            index = np.array(rows[l])
            blocks = [np.ix_(index[:, m], index[:, m])
                      for m in range(2*l + 1)]
            mean_fock = sum(fock[b] for b in blocks) / len(blocks)
            _, orbitals = eigh(mean_fock, overlap[blocks[0]])
            orbitals = orbitals[:, :len(shells)]
            part = (orbitals*np.array(shells)/(2*l + 1)) @ orbitals.T
            for block in blocks:
                updated[block] = part
        change = np.max(np.abs(updated - density))
        if change < 1e-6:
            break
        density = updated if iteration == 0 else density + 0.3*(updated-density)
    assert change < 1e-6, "atomic calculation did not converge"
    expected = sum(sum(shells) for shells in occupations.values())
    assert abs(np.sum(updated*overlap) - expected) < 1e-7
    return updated


def make_molecule(bond_angstrom):
    d = bond_angstrom / BOHR
    atoms = [("W", (0, 0, 0))]
    for axis in range(3):
        for sign in (1, -1):
            position = [0.0, 0.0, 0.0]
            position[axis] = sign*d
            atoms.append(("F", tuple(position)))
    return gto.M(atom=atoms, unit="Bohr", basis=BASIS,
                 ecp={"W": BASIS}, verbose=0)


def molecular_density(mol, functional, auxiliary, guess):
    mf = dft.RKS(mol)
    mf.xc = functional
    mf = mf.density_fit(auxbasis=auxiliary)
    mf.grids.atom_grid = {"W": (50, 194), "F": (35, 110)}
    mf.conv_tol = 1e-7
    mf.kernel(dm0=guess)
    assert mf.converged, "molecular calculation did not converge"
    return np.asarray(mf.make_rdm1())


def sample(mol, density_matrix, references, coords):
    ao = mol.eval_gto("GTOval_sph", coords)
    rho = np.einsum("pi,pi->p", ao @ density_matrix, ao)
    refs = []
    for atom, limits in enumerate(mol.aoslice_by_atom()):
        local = ao[:, limits[2]:limits[3]]
        matrix = references[mol.atom_symbol(atom)]
        refs.append(np.einsum("pi,pi->p", local @ matrix, local))
    return rho, np.array(refs)


def integration_data(mol, density_matrix, references, level):
    grid = dft.gen_grid.Grids(mol)
    grid.level = level
    grid.build()
    rho, refs = sample(mol, density_matrix, references, grid.coords)
    keep = (rho > 1e-9) & (refs.sum(axis=0) > 1e-20)
    return grid.coords[keep], grid.weights[keep], rho[keep], refs[:, keep]


def stockholder(rho, refs):
    return rho*refs/refs.sum(axis=0)


def tungsten_charge(mol, density_matrix, references, level=2):
    _, weights, rho, refs = integration_data(
        mol, density_matrix, references, level)
    return mol.atom_charges()[0] - stockholder(rho, refs)[0] @ weights


neutral = {"W": spherical_atom("W", {0: [2, 2], 1: [6], 2: [4]}),
           "F": spherical_atom("F", {0: [2, 2], 1: [5]})}
charged = {"W": spherical_atom("W", {0: [2], 1: [6], 2: [3]}),
           "F": spherical_atom("F", {0: [2, 2], 1: [5.5]})}

bond = 1.8
long_bond = 1.9
mol = make_molecule(bond)
guess = block_diag(neutral["W"], *([neutral["F"]]*6))
dm = molecular_density(mol, "pbe", "def2-universal-jfit", guess)
coords, weights, rho, refs = integration_data(mol, dm, neutral, 2)
parts = stockholder(rho, refs)
populations = parts @ weights
charges = mol.atom_charges() - populations
electrons = rho @ weights
assert abs(electrons - mol.nelectron) < 0.01
assert np.ptp(charges[1:]) < 5e-3


def atomic_distances(trial, reference):
    return rel_entr(trial, reference) @ weights


# Direct minimisation at separate points, without using the derived shares.
d = bond/BOHR
points = np.array([[d/2, 0, 0], [0.6*d, 0.2*d, 0.1*d],
                   [0.5*d, 0.5*d, 0]])
point_rho, point_refs = sample(mol, dm, neutral, points)
largest_share_error = 0.0
for k in range(len(points)):
    def local_distance(logits):
        trial = point_rho[k]*softmax(logits)
        return rel_entr(trial, point_refs[:, k]).sum()/point_rho[k]
    solution = minimize(local_distance, np.zeros(mol.natm), method="BFGS",
                        options={"gtol": 1e-7, "maxiter": 1000})
    predicted = point_refs[:, k]/point_refs[:, k].sum()
    error = np.max(np.abs(softmax(solution.x) - predicted))
    largest_share_error = max(largest_share_error, error)
assert largest_share_error < 1e-4

# Global splitting for two different allowed partitions.
# The nearest-nucleus integrand jumps at the cell borders, so its S and excess
# on this grid are about 0.1 electron nat too high. The splitting compares sums
# on the same grid and cannot reveal that error.
terms = atomic_distances(parts, refs)
minimum = terms.sum()
common = rel_entr(rho, refs.sum(axis=0)) @ weights
assert abs(minimum - common) < 1e-8
separations = np.linalg.norm(
    coords[:, None, :] - mol.atom_coords()[None, :, :], axis=2)
nearest = np.zeros_like(parts)
nearest[np.argmin(separations, axis=1), np.arange(len(rho))] = rho
root_parts = stockholder(rho, np.sqrt(refs))
rivals = []
for rival in (nearest, root_parts):
    distance = atomic_distances(rival, refs).sum()
    excess = atomic_distances(rival, parts).sum()
    assert np.isfinite(distance)
    assert excess > 1e-4
    assert abs(distance - minimum - excess) < 1e-7
    rivals.append((distance, excess))

# Finite transfers test stationarity and the second variation.
step = 0.05
transfer = parts[0]*parts[1]/rho
direction = np.zeros_like(parts)
direction[0], direction[1] = -transfer, transfer
plus = atomic_distances(parts + step*direction, refs).sum()
minus = atomic_distances(parts - step*direction, refs).sum()
slope = (plus - minus)/(2*step)
rise = (plus + minus)/2 - minimum
curvature_density = np.zeros_like(rho)
for a in (0, 1):
    curvature_density += np.divide(direction[a]**2, parts[a],
                                   out=np.zeros_like(rho),
                                   where=parts[a] > 0)
predicted_rise = 0.5*step**2*(curvature_density @ weights)
assert abs(slope) < 1e-3
assert abs(rise/predicted_rise - 1) < 2e-3

# Generalised atomic distances are non-negative despite charge transfer.
reference_populations = refs @ weights
generalised = terms + reference_populations - populations
assert np.min(generalised) > -1e-8


def shape_distance(trial):
    n = trial @ weights
    return sum(n[a]*(rel_entr(trial[a]/n[a],
               refs[a]/reference_populations[a]) @ weights)
               for a in range(mol.natm))


scales = populations/reference_populations
rescaled = stockholder(rho, scales[:, None]*refs)
shape_before = shape_distance(parts)
shape_after = shape_distance(rescaled)
assert shape_after < shape_before - 1e-7
assert atomic_distances(rescaled, refs).sum() > minimum

# Sensitivity of the charge to inputs and omitted effects.
charged_reference_charge = tungsten_charge(mol, dm, charged)
fine_charge = tungsten_charge(mol, dm, neutral, level=3)
assert abs(fine_charge - charges[0]) < 0.01
hybrid_dm = molecular_density(mol, "pbe0", "def2-universal-jkfit", dm)
hybrid_charge = tungsten_charge(mol, hybrid_dm, neutral)
long_mol = make_molecule(long_bond)
long_dm = molecular_density(long_mol, "pbe", "def2-universal-jfit", dm)
long_charge = tungsten_charge(long_mol, long_dm, neutral)
core_radius = 1.0
inside = separations[:, 0] < core_radius/BOHR
core_bound = np.sum((weights*refs[1:].sum(axis=0)
                     * np.abs(1-rho/refs.sum(axis=0)))[inside])

unit = BOHR**-3
mid_refs = point_refs[:, 0]
mid_shares = mid_refs/mid_refs.sum()
print(f"W-F distance, chosen: {bond:.2f} angstrom")
print(f"Explicitly treated electrons in WF6: {mol.nelectron}")
print(f"Integrated electrons: {electrons:.5f}")
print("At the midpoint of one W-F bond:")
print(f"  molecular density: {point_rho[0]*unit:.5f} e/angstrom^3")
print(f"  W reference density: {mid_refs[0]*unit:.5f} e/angstrom^3")
print(f"  bonded F reference: {mid_refs[1]*unit:.5f} e/angstrom^3")
print(f"  other five F references: {mid_refs[2:].sum()*unit:.6f} e/angstrom^3")
print(f"  promolecular density: {mid_refs.sum()*unit:.5f} e/angstrom^3")
print(f"  W share: {mid_shares[0]:.5f}")
print(f"  bonded F share: {mid_shares[1]:.5f}")
print(f"  density assigned to W: {mid_shares[0]*point_rho[0]*unit:.5f} e/angstrom^3")
print(f"  density assigned to bonded F: {mid_shares[1]*point_rho[0]*unit:.5f} e/angstrom^3")
print(f"Largest share error, direct minimisation: {largest_share_error:.2e}")
print(f"W population: {populations[0]:.4f} electrons")
print(f"Mean F population: {populations[1:].mean():.4f} electrons")
print(f"W charge: {charges[0]:.4f} e")
print(f"Mean F charge: {charges[1:].mean():.4f} e")
print(f"Minimum information distance S: {minimum:.5f} electron nat")
print(f"  W term: {terms[0]:.5f} electron nat")
print(f"  sum of F terms: {terms[1:].sum():.5f} electron nat")
print(f"  generalised W term: {generalised[0]:.5f} electron nat")
print(f"  sum of generalised F terms: {generalised[1:].sum():.5f} electron nat")
for name, values in zip(("Nearest-nucleus", "Square-root"), rivals):
    print(f"{name} partition S: {values[0]:.5f} electron nat")
    print(f"  excess over minimum: {values[1]:.5f} electron nat")
print(f"Transfer step: {step:.2f}")
print(f"Central slope at minimum: {slope:.2e} electron nat")
print(f"Measured rise: {rise:.6e} electron nat")
print(f"Second-order rise: {predicted_rise:.6e} electron nat")
print(f"Shape distance, stockholder: {shape_before:.6f} electron nat")
print(f"Shape distance, one rescaling: {shape_after:.6f} electron nat")
print(f"W charge with W(3+), F(0.5-) references: {charged_reference_charge:.4f} e")
print(f"W charge with PBE0 molecular density: {hybrid_charge:.4f} e")
print(f"Longer W-F distance: {long_bond:.2f} angstrom")
print(f"W charge at longer distance: {long_charge:.4f} e")
print(f"W charge change, finer quadrature: {fine_charge-charges[0]:.2e} e")
print(f"Assumed W core radius: {core_radius:.2f} angstrom")
print(f"Bound on charge change from omitted core: {core_bound:.5f} e")
print("success")
```

It prints:

```
W-F distance, chosen: 1.80 angstrom
Explicitly treated electrons in WF6: 68
Integrated electrons: 67.99966
At the midpoint of one W-F bond:
  molecular density: 1.26658 e/angstrom^3
  W reference density: 0.99104 e/angstrom^3
  bonded F reference: 0.31441 e/angstrom^3
  other five F references: 0.000906 e/angstrom^3
  promolecular density: 1.30635 e/angstrom^3
  W share: 0.75863
  bonded F share: 0.24068
  density assigned to W: 0.96087 e/angstrom^3
  density assigned to bonded F: 0.30484 e/angstrom^3
Largest share error, direct minimisation: 1.69e-06
W population: 13.1917 electrons
Mean F population: 9.1347 electrons
W charge: 0.8083 e
Mean F charge: -0.1347 e
Minimum information distance S: 0.13855 electron nat
  W term: -0.71538 electron nat
  sum of F terms: 0.85393 electron nat
  generalised W term: 0.09305 electron nat
  sum of generalised F terms: 0.04566 electron nat
Nearest-nucleus partition S: 5.89350 electron nat
  excess over minimum: 5.75495 electron nat
Square-root partition S: 9.56326 electron nat
  excess over minimum: 9.42470 electron nat
Transfer step: 0.05
Central slope at minimum: 4.60e-05 electron nat
Measured rise: 5.084380e-04 electron nat
Second-order rise: 5.083141e-04 electron nat
Shape distance, stockholder: 0.108888 electron nat
Shape distance, one rescaling: 0.100463 electron nat
W charge with W(3+), F(0.5-) references: 3.0451 e
W charge with PBE0 molecular density: 0.9534 e
Longer W-F distance: 1.90 angstrom
W charge at longer distance: 0.8282 e
W charge change, finer quadrature: -1.33e-04 e
Assumed W core radius: 1.00 angstrom
Bound on charge change from omitted core: 0.02985 e
success
```
